# Charging time of an ion film between blocking electrodes: verification in Python

```python
# Result under test: a film of thickness d = 2L with monovalent ions of equal
# diffusivity D between blocking electrodes charges, after a small voltage step,
# with the time constant tau = lambda*d/(2D) when lambda << d.
# lambda = sqrt(eps*kT/(2 e^2 c0)) : Debye length, both ion species mobile
# c0 : mean concentration of each species;  eps : permittivity
# Simulation units: length L, time L^2/D, concentration c0, potential kT/e.
# The independent side is a finite-volume code for the full nonlinear
# Poisson-Nernst-Planck equations; the other side is the derived formulas.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


class Cell:
    """Blocking cell on -1 < x < 1, mesh refined at both electrodes."""

    def __init__(self, debye, n, stern=0.0, d_plus=1.0, d_minus=1.0):
        u = np.linspace(-1, 1, n + 1)
        faces = np.tanh(3 * u) / np.tanh(3)
        self.h = np.diff(faces)[:, None]
        self.gap = np.diff(0.5 * (faces[1:] + faces[:-1]))[:, None]
        self.n, self.debye, self.stern = n, debye, stern
        self.d_plus, self.d_minus = d_plus, d_minus

    def field(self, rho, volt):
        """Field at the left wall and at inner faces, from Gauss's law."""
        enclosed = np.cumsum(self.h * rho, axis=0) / (2 * self.debye**2)
        drop = (self.gap * enclosed[:-1]).sum(axis=0)
        drop = drop + (self.h[-1, 0] / 2 + self.stern) * enclosed[-1]
        wall = (volt - drop) / (2 + 2 * self.stern)
        return wall, wall + enclosed[:-1]

    def rate(self, y, volt):
        """Time derivative of (c_plus, c_minus); y has shape (2n, columns)."""
        plus, minus = y[:self.n], y[self.n:]
        inner = self.field(plus - minus, volt)[1]
        out = []
        for c, z, diff in ((plus, 1, self.d_plus), (minus, -1, self.d_minus)):
            mid = 0.5 * (c[1:] + c[:-1])
            flux = -diff * (np.diff(c, axis=0) / self.gap - z * mid * inner)
            zero = np.zeros((1, y.shape[1]))
            flux = np.vstack([zero, flux, zero])
            out.append(-np.diff(flux, axis=0) / self.h)
        return np.vstack(out)


def linear_modes(debye, n=240, stern=0.0):
    """Decay rates of the charge, and the slow mode's current/charge shares."""
    cell = Cell(debye, n, stern)
    base, step = np.ones((2 * n, 1)), 0.01
    eye = np.eye(2 * n)
    jac = (cell.rate(base + step * eye, 0.0)
           - cell.rate(base - step * eye, 0.0)) / (2 * step)
    a, b, c, d = jac[:n, :n], jac[:n, n:], jac[n:, :n], jac[n:, n:]
    size = np.abs(jac).max()
    # salt and charge perturbations decouple, and voltage drives only charge
    assert np.abs(a - d).max() < 1e-9 * size
    assert np.abs(b - c).max() < 1e-9 * size
    push = cell.rate(base, 1.0)[:, 0]
    assert np.abs(push[:n] + push[n:]).max() < 1e-9 * np.abs(push).max()
    source = push[:n] - push[n:]
    values, vectors = np.linalg.eig(a - b)
    assert np.abs(values.imag).max() < 1e-6 * np.abs(values).max()
    order = np.argsort(-values.real)
    rates, vectors = -values[order].real, vectors[:, order]
    assert abs(rates[0]) < 1e-3      # net charge is conserved
    readout = cell.field(np.eye(n), 0.0)[0]
    current = (np.linalg.solve(vectors, source) * (readout @ vectors)).real
    passed = current[1:] / rates[1:]
    return rates[1:], current[1] / (readout @ source), passed[0] / passed.sum()


def slow_root(debye, stern=0.0):
    """Derived transcendental condition for the slow mode: (k, tau)."""
    kap2 = 1 / debye**2

    def mismatch(k):
        t = np.tanh(k) / k
        return kap2 - k * k - kap2 * (t + stern) / (1 + stern)
    k = brentq(mismatch, 0.05, 1 / debye, xtol=1e-13)
    return k, 1 / (kap2 - k * k)


def slow_weight(k):
    """Derived weight <u>^2/<u^2> of the slow mode in the initial current."""
    t = np.tanh(k) / k
    return (1 - t)**2 / (1 - 2 * t + t / 2 + 0.5 / np.cosh(k)**2)


def step_response(debye, volt, n=160, **options):
    """Time to pass 1-1/e of the final passed charge, and final wall field."""
    cell = Cell(debye, n, **options)
    end = 5.0
    run = solve_ivp(lambda t, y: cell.rate(y, volt), (0, end), np.ones(2 * n),
                    method="BDF", vectorized=True, dense_output=True,
                    rtol=1e-7, atol=1e-9)
    assert run.success

    def wall(t):
        y = run.sol(t)[:, None]
        return cell.field(y[:n] - y[n:], volt)[0][0]
    first, last = wall(0.0), wall(end)
    target = first + (1 - np.exp(-1)) * (last - first)
    return brentq(lambda t: wall(t) - target, 0.0, end), last


# ---- example: rough round values for a lightly salted gel electrolyte ----
e, kB, eps0 = const.e, const.k, const.epsilon_0
T, eps_r, thick, c0, D, V = 300.0, 40.0, 1e-6, 1e24, 1e-10, 0.010   # SI
contact, stern_thick, stern_eps = 0.5e-9, 0.5e-9, 10.0
hot, barrier = 358.0, 0.20                                        # K, eV
eps, vt, L = eps_r * eps0, kB * T / e, thick / 2
lam = np.sqrt(eps * vt / (2 * e * c0))
tau = lam * thick / (2 * D)
ratio = lam / L
unit = L**2 / D
print("INPUT thickness d = %.0f nm, relative permittivity = %.0f"
      % (thick * 1e9, eps_r))
print("INPUT c0 = %.1e cm^-3, D = %.1e cm^2/s" % (c0 * 1e-6, D * 1e4))
print("INPUT T = %.0f K, total voltage V = %.1f mV" % (T, V * 1e3))
print("thermal voltage kT/e = %.3f mV" % (vt * 1e3))
print("voltage per layer over kT/e = %.4f" % (V / 2 / vt))
print("Debye length = %.3f nm, Debye length / L = %.5f" % (lam * 1e9, ratio))
print("charging time lambda*d/(2D) = %.3f us" % (tau * 1e6))
print("Debye time lambda^2/D = %.4f us" % (lam**2 / D * 1e6))
print("diffusion time L^2/D = %.1f us" % (unit * 1e6))

# ---- slow mode: spectrum of the simulated equations against the formulas ----
print("TABLE lambda/L | tau_numeric/(lambda L/D) | root/(lambda L/D)"
      " | 1-lambda/(2L)")
for r in (0.5, 0.1, 0.05, 0.02, ratio):
    rates, weight, share = linear_modes(r)
    k, root = slow_root(r)
    assert abs(rates[0] * root - 1) < 3e-3       # mesh error
    assert abs(weight - slow_weight(k)) < 3e-3   # mesh error
    assert rates[1] > 1 / r**2 + (np.pi / 2)**2
    if r <= 0.1:
        # next term is of order (lambda/L)^2; the constant is mesh error
        assert abs(1 / (rates[0] * r) - (1 - r / 2)) < r * r + 2e-3
        assert abs(share - 1) < r * r + 2e-3
    print("  %.5f | %.5f | %.5f | %.5f"
          % (r, 1 / (rates[0] * r), root / r, 1 - r / 2))
coarse = linear_modes(ratio, n=160)[0][0]
print("mesh shift of slow time, 160 to 240 cells = %.4f %%"
      % (100 * (coarse / rates[0] - 1)))
print("example: slow-mode share of initial current = %.5f (formula %.5f)"
      % (weight, slow_weight(k)))
print("example: slow-mode share of passed charge = %.6f" % share)
print("example: second-slowest rate times lambda^2/D = %.5f"
      % (rates[1] * ratio**2))

# ---- voltage step in the full nonlinear equations ----
small = 0.05
t_small, wall_small = step_response(ratio, small)
assert abs(t_small / root - 1) < 5e-3
assert abs(t_small / ratio - 1) < 1.5e-2        # finite lambda/L and mesh
assert abs(wall_small * 2 * ratio / small - 1) < 5e-3
t_coarse = step_response(ratio, small, n=120)[0]
t_example = step_response(ratio, V / vt)[0]
assert abs(t_example / ratio - 1) < 2e-2
print("step run, V = %.2f kT/e: 63%% time / (lambda L/D) = %.5f"
      % (small, t_small / ratio))
print("mesh shift of that time, 120 to 160 cells = %.4f %%"
      % (100 * (t_small / t_coarse - 1)))
print("final charge / (eps V/(2 lambda)) = %.5f"
      % (wall_small * 2 * ratio / small))
print("step run at %.0f mV: 63%% time = %.3f us, ratio to formula = %.5f"
      % (V * 1e3, t_example * unit * 1e6, t_example / ratio))

# ---- circuit reading ----
conductivity = 2 * c0 * e * D / vt
resistance = thick / conductivity
capacitance = eps / (2 * lam)
assert abs(resistance * capacitance / tau - 1) < 1e-10
print("conductivity = %.3e S/cm" % (conductivity * 1e-2))
print("area resistance R = %.3f ohm cm^2" % (resistance * 1e4))
print("two layers in series C = %.3f uF/cm^2" % (capacitance * 1e2))
print("RC = %.3f us" % (resistance * capacitance * 1e6))
print("final stored charge C*V = %.4f uC/cm^2" % (capacitance * V * 1e2))

# ---- effects left out of the model, for the same example ----
lam_s = stern_thick * eps_r / stern_eps
rate_s = linear_modes(ratio, stern=lam_s / L)[0][0]
root_s = slow_root(ratio, lam_s / L)[1]
simple_s = ratio / (1 + lam_s / lam)
assert abs(rate_s * root_s - 1) < 3e-3
assert abs(rate_s * simple_s - 1) < 2e-2        # leading order in lambda/L
print("NEGLECTED compact layer: %.1f nm, permittivity %.0f, effective %.2f nm"
      % (stern_thick * 1e9, stern_eps, lam_s * 1e9))
print("  time with it = %.3f us numeric, %.3f us from tau/(1+lambda_S/lambda)"
      % (unit / rate_s * 1e6, simple_s * unit * 1e6))
t_unequal = step_response(ratio, small, d_plus=1.5, d_minus=0.5)[0]
print("NEGLECTED D+ : D- = 3 : 1, same mean: 63%% time / equal-D time = %.4f"
      % (t_unequal / t_small))
big = 0.100
t_big = step_response(ratio, big / vt)[0]
print("NEGLECTED larger voltage %.0f mV: 63%% time / formula = %.4f"
      % (big * 1e3, t_big / ratio))
crowd = 2 * vt * np.log(1 / (contact**3 * c0))
print("crowding at the wall (ion size %.1f nm) if the bulk lost no salt: from total V = %.3f V"
      % (contact * 1e9, crowd))
bjerrum = e / (4 * np.pi * eps * vt)
pairing = 4 * np.pi / 3 * contact**3 * np.exp(bjerrum / contact) * c0
print("Bjerrum length = %.3f nm" % (bjerrum * 1e9))
print("correlation: Bjerrum length/(2 lambda) = %.4f" % (bjerrum / 2 / lam))
print("ion pairing: estimated paired fraction = %.4f" % pairing)
wall_field = V / 2 / lam
print("final wall field = %.5f MV/cm" % (wall_field * 1e-8))
print("hopping: e*field*%.1f nm/(2kT) = %.5f"
      % (contact * 1e9, wall_field * contact / (2 * vt)))
gain = np.exp(barrier * e / kB * (1 / T - 1 / hot))
tau_hot = tau * np.sqrt(hot / T) / gain
print("use at %.0f K, assumed activation energy %.2f eV: D rises by %.3f"
      % (hot, barrier, gain))
print("  charging time there (same permittivity) = %.3f us" % (tau_hot * 1e6))
print("finished without a failed check")
```

Running it gives:

```
INPUT thickness d = 1000 nm, relative permittivity = 40
INPUT c0 = 1.0e+18 cm^-3, D = 1.0e-06 cm^2/s
INPUT T = 300 K, total voltage V = 10.0 mV
thermal voltage kT/e = 25.852 mV
voltage per layer over kT/e = 0.1934
Debye length = 5.345 nm, Debye length / L = 0.01069
charging time lambda*d/(2D) = 26.727 us
Debye time lambda^2/D = 0.2857 us
diffusion time L^2/D = 2500.0 us
TABLE lambda/L | tau_numeric/(lambda L/D) | root/(lambda L/D) | 1-lambda/(2L)
  0.50000 | 0.63217 | 0.63222 | 0.75000
  0.10000 | 0.94550 | 0.94565 | 0.95000
  0.05000 | 0.97382 | 0.97399 | 0.97500
  0.02000 | 0.98960 | 0.98985 | 0.99000
  0.01069 | 0.99425 | 0.99461 | 0.99465
mesh shift of slow time, 160 to 240 cells = 0.0454 %
example: slow-mode share of initial current = 0.99478 (formula 0.99465)
example: slow-mode share of passed charge = 0.999986
example: second-slowest rate times lambda^2/D = 1.00113
step run, V = 0.05 kT/e: 63% time / (lambda L/D) = 0.99379
mesh shift of that time, 120 to 160 cells = 0.0620 %
final charge / (eps V/(2 lambda)) = 0.99921
step run at 10 mV: 63% time = 26.626 us, ratio to formula = 0.99621
conductivity = 1.239e-05 S/cm
area resistance R = 8.068 ohm cm^2
two layers in series C = 3.313 uF/cm^2
RC = 26.727 us
final stored charge C*V = 0.0331 uC/cm^2
NEGLECTED compact layer: 0.5 nm, permittivity 10, effective 2.00 nm
  time with it = 19.417 us numeric, 19.450 us from tau/(1+lambda_S/lambda)
NEGLECTED D+ : D- = 3 : 1, same mean: 63% time / equal-D time = 1.0242
NEGLECTED larger voltage 100 mV: 63% time / formula = 1.2662
crowding at the wall (ion size 0.5 nm) if the bulk lost no salt: from total V = 0.465 V
Bjerrum length = 1.393 nm
correlation: Bjerrum length/(2 lambda) = 0.1303
ion pairing: estimated paired fraction = 0.0085
final wall field = 0.00935 MV/cm
hopping: e*field*0.5 nm/(2kT) = 0.00905
use at 358 K, assumed activation energy 0.20 eV: D rises by 3.502
  charging time there (same permittivity) = 8.337 us
finished without a failed check
```
